# Why Thiele–Padé continuation of a GW self-energy fails for deep levels

**Q.** The space-time GW calculations I compare with my photoemission spectra give good valence levels, but the core levels jump when the frequency grid changes. The code blames analytic continuation. What is being continued?

**A.** The code knows the correlation self-energy of a level at imaginary frequencies $z_j=i\omega_j$, $j=1,\dots,N$, measured from the chemical potential, which I set to zero. The quasiparticle equation needs it at a real energy. For one-shot $G_0W_0$ in a finite system and a finite orbital basis, a diagonal element is a sum of real poles with positive weights, located at an occupied orbital energy minus an excitation energy or an empty orbital energy plus one. I keep $M$ distinct poles and use Hartree units:

$$\Sigma(z)=\sum_{k=1}^{M}\frac{a_k}{z-\xi_k}=\frac{P(z)}{Q(z)},\qquad Q(z)=\prod_k (z-\xi_k),\qquad a_k>0 .$$

Here $\deg P=M-1$, and $P$ and $Q$ share no root because no $a_k$ vanishes. Thiele's method sets $g_1(z_j)$ equal to the data and forms

$$g_p(z)=\frac{g_{p-1}(z_{p-1})-g_{p-1}(z)}{(z-z_{p-1})\,g_{p-1}(z)},\qquad c_p=g_p(z_p),$$

assuming that no $g_p$ vanishes at a node. Solved for $g_{p-1}$, this reads $g_{p-1}=c_{p-1}/(1+u_p)$ with $u_p=(z-z_{p-1})g_p$. Define polynomials by $U_0=0$, $U_1=c_1$, $V_0=V_1=1$ and

$$U_p=U_{p-1}+c_p(z-z_{p-1})U_{p-2},$$

with the same rule for $V_p$. Then $g_1=(U_{p-1}+u_pU_{p-2})/(V_{p-1}+u_pV_{p-2})$. For $p=2$ this is $c_1/(1+u_2)$. To advance $p$, insert $g_p=c_p/(1+u_{p+1})$ and multiply above and below by $1+u_{p+1}$: the numerator becomes $U_{p-1}+c_p(z-z_{p-1})U_{p-2}+u_{p+1}U_{p-1}=U_p+u_{p+1}U_{p-1}$. The fit is $R=U_N/V_N$, obtained by dropping $u_{N+1}$. It reproduces the data because $u_{j+1}$ vanishes at $z_j$, which cuts off the altered tail. The recurrence raises the degree by one every two steps, so for $N=2n$ we have $\deg U_N\le n-1$ and $\deg V_N\le n$.

**Q.** With perfect data, is the fit right at a deep level?

**A.** For $N=2M$, yes, everywhere. Let $P_1/Q_1$ be any interpolant with these degrees. The polynomial $P_1Q-PQ_1$ has degree at most $2M-1$ and vanishes at $2M$ nodes, so it is zero. Since $P$ and $Q$ are coprime, $Q$ divides $Q_1$, and the degree limit makes $Q_1$ a constant multiple of $Q$. Hence $R=\Sigma$. This was tested in 200-digit arithmetic at real and complex points. For $N\le2M$ the trouble must therefore come from errors in the data, from rounding or from $N<2M$.

**Q.** Then add errors $\delta_j$ to the data. What reaches the real axis?

**A.** Call the noisy fit $\tilde R=\tilde P/\tilde Q$. Then $\tilde R-\Sigma=T/(Q\tilde Q)$ with $T=\tilde PQ-P\tilde Q$, again of degree at most $2M-1$. At a node $\tilde R-\Sigma=\delta_j$, so $T(z_j)=\delta_jQ(z_j)\tilde Q(z_j)$. A polynomial of that degree is fixed by $2M$ values through the Lagrange polynomials $L_j(z)=\prod_{i\ne j}(z-z_i)/(z_j-z_i)$. Therefore

$$\tilde R(z)-\Sigma(z)=\sum_{j=1}^{2M}\delta_j\,L_j(z)\,\frac{Q(z_j)\tilde Q(z_j)}{Q(z)\tilde Q(z)},\tag{1}$$

for noise of any size. The conditions $\tilde P(z_j)=[\Sigma(z_j)+\delta_j]\tilde Q(z_j)$ are $2M$ homogeneous linear equations in $2M+1$ coefficients. For clean data the uniqueness argument shows a one-dimensional solution space, so the matrix has full rank and the solution moves smoothly: $\tilde Q=Q+O(\delta)$ after normalisation. To first order,

$$\delta R(z)=\sum_jA_j(z)\,\delta_j,\qquad A_j(z)=L_j(z)\left[\frac{Q(z_j)}{Q(z)}\right]^2.\tag{2}$$

The weights $a_k$ have dropped out. Both (1) and (2) were tested against the Thiele algorithm itself, (2) by finite differences and with two sets of weights.

Take independent circular complex noise: $\langle\delta_i^*\delta_j\rangle=\sigma^2\delta_{ij}$ and $\langle\delta_i\delta_j\rangle=0$. Then $\langle|\delta R|^2\rangle=\kappa^2\sigma^2$ with $\kappa^2=\sum_j|A_j|^2$. For errors bounded by $\sigma$ the worst case is $\Lambda\sigma$ with $\Lambda=\sum_j|A_j|$, and the Cauchy–Schwarz inequality gives $\Lambda\le\sqrt N\kappa$.

The level solves $E=\varepsilon_0+\operatorname{Re}R(E)$, with all static terms in $\varepsilon_0$. Varying it gives $\delta E=\Sigma'(E)\,\delta E+\operatorname{Re}\delta R$, so $\delta E=Z\operatorname{Re}\delta R$ with $Z=1/(1-\Sigma')$ and $\Sigma'=-\sum_ka_k/(E-\xi_k)^2$. Because $(\operatorname{Re}x)^2=\tfrac12(|x|^2+\operatorname{Re}x^2)$ and $\langle\delta R^2\rangle=0$,

$$\delta E_{\rm rms}=Z\kappa\sigma/\sqrt2 .\tag{3}$$

**Q.** How large is $\kappa$ for a valence and a core level?

**A.** Take round model parameters: $M=6$ poles at $-11.5$, $-11$, $-10.5$, $-1$, $0.8$, $2$ and twelve nodes $\omega_j=0.1\times1.8^{\,j-1}$, from $0.1$ to $64.27$. The valence level has $\varepsilon_0=-0.2$ and weights $0.02$, $0.02$, $0.02$, $0.04$, $0.04$, $0.1$. The core level has $\varepsilon_0=-10.3$ and weights $0.1$, $0.1$, $0.1$, $0.02$, $0.02$, $0.02$.

The core root is $E=-9.959654$ ($-271.02$ eV). Its distances to the three deep poles are $0.540346$, $1.040346$, $1.540346$, which contribute $0.185067+0.096122+0.064920=0.346109$. The other three give $-0.002232-0.001859-0.001672=-0.005763$. The sum is $0.340346$, and $-10.3+0.340346$ returns $E$. The slope is $-\Sigma'=0.34250+0.09239+0.04215+0.00056=0.47760$, so $Z=0.6768$. The valence root is $E=-0.226581$ ($-6.166$ eV) with $Z=0.8885$.

Formula (2) gives $\kappa=28.17$ for valence and $1.719\times10^{9}$ for core, a ratio of $6.1\times10^7$. At $\sigma=10^{-13}$, (3) predicts $0.8885\times28.17\times10^{-13}/\sqrt2=1.770\times10^{-12}$ and $0.6768\times1.719\times10^{9}\times10^{-13}/\sqrt2=8.23\times10^{-5}$. As a test, 4000 noisy fits were made for each level and the quasiparticle equation was solved for each fit. The sampled values, $1.758\times10^{-12}$ and $8.34\times10^{-5}$, lie within 1.4% of the formula. Inverting (3) for an rms error of $10^{-4}$ (2.72 meV) allows $\sigma=1.22\times10^{-13}$ for core. For valence the same inversion gives $5.65\times10^{-6}$, which is only an order of magnitude: at $\sigma=10^{-6}$ the sampled valence error already departs from the linear value, as shown below. One fit of clean data in double precision missed $\Sigma(E)$ by $1.6\times10^{-16}$ and $8.7\times10^{-9}$, so rounding alone is harmless in this model.

**Q.** So depth is the cause: the core level is far from the imaginary axis.

**A.** That statement needs correcting. Multiply poles, nodes and $z$ by a common $\lambda$. Each factor of $L_j$ and of $Q(z_j)/Q(z)$ is a ratio of two differences, so $A_j$ does not change. Scaled by 37, the valence problem sits at $E=-8.38$ and the Thiele algorithm still gives $\kappa=28.17$. Distance counts relative to the structure near $E$ and to the grid. A pole enters (2) through

$$\left|\frac{i\omega_j-\xi_k}{E-\xi_k}\right|^2=\frac{\omega_j^2+\xi_k^2}{(E-\xi_k)^2}.$$

A pole at distance $\Delta\ll|E|$ from a deep $E$ supplies at least about $(E/\Delta)^2$ at every node. From the imaginary axis the three deep poles look almost like one, while from $E$ they are clearly separate.

The tested comparison is the point $E=-10$ with the deep poles first at $-10.5$, $-11$, $-11.5$ and then at $-15$, $-20$, $-25$. All else in $A_j$ is unchanged. The ratio per node is $\prod(\omega^2+\xi^2)/(\omega^2+\xi'^2)$ times the squared ratio of distances, and it grows with $\omega$ because $|\xi|<|\xi'|$. Its minimum, at $\omega=0$, is $(21\times11\times7.667)^2/(3\times2\times1.667)^2=3.136\times10^6/100$. The computed $\kappa$ falls from $2.310\times10^9$ to $5.478\times10^4$, a factor $4.2\times10^4$. The remainder is still about 1900 times the valence $\kappa$.

**Q.** Is this a defect of Thiele's scheme that a better fit would remove?

**A.** In part. Shifting poles and weights changes the self-energy, to first order, by

$$\delta\Sigma=\sum_k\left[\frac{\delta a_k}{z-\xi_k}+\frac{a_k\,\delta\xi_k}{(z-\xi_k)^2}\right].\tag{4}$$

Choose a subset $S$ of poles, let $Q_S=\prod_{S}(z-\xi_k)$, and ask for $\delta\Sigma=\tau/Q_S^2$ with real $\tau$. Near $\xi_k$ write $Q_S=(z-\xi_k)q_k(z)$ and expand $q_k(z)^{-2}=q_k^{-2}\big[1-2(z-\xi_k)\sum_{l\ne k}(\xi_k-\xi_l)^{-1}+\dots\big]$, with $q_k=q_k(\xi_k)$ and $l\in S$. A rational function that vanishes at infinity is the sum of its principal parts, so matching with (4) gives

$$\delta\xi_k=\frac{\tau}{a_kq_k^2},\qquad \delta a_k=-\frac{2\tau}{q_k^2}\sum_{l\ne k}\frac1{\xi_k-\xi_l}.$$

These are real, and for small $\tau$ the weights stay positive, so the shifted model is as physical as the first. On the imaginary axis $|\delta\Sigma|=|\tau|/\prod_S(\omega^2+\xi_k^2)$ peaks at $\omega=0$ with the value $\epsilon=|\tau|/\prod_S\xi_k^2$. Hence

$$|\delta\Sigma(E)|=B\,\epsilon,\qquad B=\prod_{k\in S}\frac{\xi_k^2}{(E-\xi_k)^2},\tag{5}$$

largest when $S$ holds the poles with $|E-\xi_k|<|\xi_k|$. To first order, the models $\Sigma\pm\delta\Sigma$ both lie within $\epsilon$ of the same data on the whole axis and differ by $2B\epsilon$ at $E$. A method that does not know the poles beforehand returns one number, which misses one of the two by at least $B\epsilon$. For Thiele, $\delta\Sigma=T/Q^2$ with $T=\tau(Q/Q_S)^2$ of degree below $2M$, so Lagrange interpolation gives $\delta\Sigma(E)=\sum_jA_j\,\delta\Sigma(z_j)$, and $\Lambda\ge B$ on any imaginary grid. Relation (5) was tested on explicitly shifted models, and $\Lambda\ge B$ also on random grids.

For the core level $B=(19.432\times10.573\times7.466)^2=2.353\times10^6$. A guaranteed $10^{-4}$ in $E$ needs $\epsilon\le10^{-4}/(ZB)=6.28\times10^{-11}$, a necessary condition and not a sufficient one. Here $\tau=6.28\times10^{-11}\times(10.5\times11\times11.5)^2=1.11\times10^{-4}$, and the middle pole, with $q_k=-0.25$, moves by about $\tau/(0.1\times0.0625)=0.018$. That is small against the spacing $0.5$, but inserting the first-order shifts is not enough: their effects nearly cancel on the imaginary axis, and the second-order terms left over exceed $\epsilon$. A finite change avoids this. Let $P_S/Q_S$ be the part of $\Sigma$ that comes from $S$, and let $\hat Q=Q_S+h$, where $h$ is the polynomial of lower degree than $Q_S$ with $h(\xi_k)=-\tau/P_S(\xi_k)$. Then $\tau+P_S\hat Q$ vanishes at every $\xi_k$ in $S$, so $\hat P=(\tau+P_S\hat Q)/Q_S$ is a polynomial and $\hat P/\hat Q-P_S/Q_S=\tau/(Q_S\hat Q)$ exactly. In $B$ each factor $\xi_k^2/(E-\xi_k)^2$ becomes $\xi_k\hat\xi_k/[(E-\xi_k)(E-\hat\xi_k)]$, with $\hat\xi_k$ the moved pole. Shifts of about $0.004$, $0.018$ and $0.004$ change $B$ by only about 3%, in opposite directions for $\pm\tau$, so the estimate stands. Thiele on this grid has $\Lambda=5.46\times10^9$, which is 2300 times the bound; (5) does not say how much of that excess another method can remove.

For negative $E$ in the gap each factor is $(1-|E|/|\xi_k|)^{-2}$, modest until $E$ nears the first pole. $B$ is the product of these factors, so with many poles it need not be small. For valence $B=1.672\times1.045\times1.043\times1.041=1.894$. The matching figure $5.94\times10^{-5}$ is formal: there $\tau\approx105$ would move the deep poles by far more than their spacing. With $S=\{-1\}$ the shift is $\epsilon/0.04$, which is small, and the bound is $1.672$. A small lower bound permits a stable fit and does not promise one.

**Q.** Can you give me a law for the growth with depth?

**A.** Put $m$ poles at fixed distances below $E=-D$, keep the other $M-m$ near zero, and count powers of $D$ in (2) as $D\to\infty$. On a fixed grid with $\omega_N\ll D$, $L_j$ has $2M-1$ numerator factors of size $D$, the near poles give $D^{-2(M-m)}$ through $Q(E)^2$, and the cluster gives $D^{2m}$ through $Q(z_j)^2$. The sum of exponents is $2M-1-2(M-m)+2m$, so $\kappa\propto D^{4m-1}$.

Now let $2m$ nodes scale with $D$ and keep $2(M-m)$ fixed. For a scaled node every factor of $L_j$ and every near-pole ratio tends to a constant, which leaves $D^{2m}$ from the cluster. For a fixed node the other $2(M-m)-1$ fixed nodes give that many powers, the scaled nodes give constants, the near poles give $D^{-2(M-m)}$ and the cluster $D^{2m}$, in total $D^{2m-1}$. So $\kappa\propto D^{2m}$, the exponent of $B$, which no grid can undercut because $\kappa\ge B/\sqrt N$. For $m=3$ the Thiele finite differences between $D=10^4$ and $2\times10^4$, depths chosen to reach the limit, give the tested exponents $10.9998$ and $5.9986$ against 11 and 6.

At realistic depths on the twelve-node grid the limit is not reached. For $D=2,5,10,20$, $\kappa$ is $1.66\times10^8$, $2.91\times10^8$, $2.31\times10^9$, $3.60\times10^{11}$; the last doubling gives $156\approx2^{7.3}$.

**Q.** At $D=2$ the level is shallow, yet $\kappa$ exceeds $10^8$ while $B$ is 1225. Why?

**A.** Part of the reason is that the grid reaches far beyond all poles. The rest is that $B$ is only a lower bound: it follows one particular change of the model, while complex noise in twelve data can excite every change of the six poles and weights, including complex changes that take the fitted poles off the real axis. The effect of the long grid can be estimated. For the top node of a geometric grid with ratio $r$ and $\omega_N\gg|\xi_k|$, $|Q(z_N)|^2\approx\omega_N^{2M}$ and $\prod_{i<N}|z_N-z_i|=\omega_N^{2M-1}\prod_{k=1}^{2M-1}(1-r^{-k})$, so

$$|A_N|\approx\frac{\omega_N\prod_{i<N}\sqrt{E^2+\omega_i^2}}{Q(E)^2\prod_k(1-r^{-k})}.$$

Each node above $|E|$ brings a factor near $\omega_i$, and each node below $|E|$ a factor near $|E|$, while $Q(E)$ is fixed. For $D=2$ the product of square roots is $2.14\times10^7$, $Q(E)^2=(0.5\times1\times1.5)^2(1\times2.8\times4)^2=70.6$, and the last product is $0.204$. This gives $|A_N|\approx64.27\times2.14\times10^7/(70.6\times0.204)\approx1\times10^8$, a large part of $\kappa$. Physically, far above the poles $\Sigma\approx\sum_ka_k/z$, and several such nodes with the same absolute noise carry little independent information about the $2M$ parameters. The reach accounts for only a modest factor, and a shorter grid is not a cure, because closer nodes shrink the denominators of $L_j$. With twelve geometric nodes from $0.1$, formula (2) at $D=2$ gives $\kappa\approx1.2\times10^7$ for a top node at 16 or 32, about 14 times smaller but still some $10^4$ times $B$. It rises again to $1.2\times10^8$ for a top node at 8 and $2.7\times10^9$ at 4. For the core level, lowering the top node to 32 or 16 raises $\kappa$ to $1.7\times10^{10}$ and $4.5\times10^{11}$. The choice of grid matters in the gap too: on the grid $0.1\times2^{\,j-1}$, topping out at 204.8, $\kappa$ rises to 356 for valence and $3.13\times10^{10}$ for core, increases that were tested. This grid also spaces the lower nodes more widely, so the rise cannot be assigned to its greater reach alone. On the original grid a shallow point next to closely spaced poles already has a very large first-order amplification. It grows over the four depths listed above, but it need not grow steadily between them, because moving $E$ away from the poles near zero also enlarges $Q(E)$. Noisy fits at $D=2$ were not sampled.

**Q.** At $\sigma=10^{-6}$ your linear formula puts the core error at hundreds of Hartree. Nobody sees that.

**A.** Linear response has ended by then. Near $\xi_k$, (2) behaves as $T(\xi_k)/[Q'(\xi_k)^2(z-\xi_k)^2]$ with $T=\sum_j\delta_jQ(z_j)^2L_j$. Matching to the double pole in (4),

$$\delta\xi_k=\frac{\sum_j\delta_j\,Q(z_j)^2L_j(\xi_k)}{a_k\,Q'(\xi_k)^2},$$

which was tested against the roots of the Thiele denominator. With the core weights the largest rms amplification in the cluster is $2.528\times10^{11}$, so the linear formula would move a pole by one spacing at $\sigma_{\rm lin}=0.5/2.528\times10^{11}=1.98\times10^{-12}$. At such noise $\tilde Q$ is no longer close to $Q$, and (1) must be used.

For Gaussian noise the linear median of $|\operatorname{Re}\delta R(E)|$ is $0.6745\,\kappa\sigma/\sqrt2$. At $\sigma=10^{-12}$ the sampled core median is $8.07\times10^{-4}$ against $8.20\times10^{-4}$. At $10^{-10}$, $10^{-8}$, $10^{-6}$ it is $4.5\times10^{-3}$, $2.9\times10^{-2}$, $5.5\times10^{-2}$, against linear values of $0.082$, $8.2$, $820$. The error in $\operatorname{Re}\Sigma(E)$ grows far more slowly than $\sigma$ and reaches 1.5 eV at $10^{-6}$, the largest noise sampled; lowering the noise from $10^{-6}$ to $10^{-10}$ reduces it by a factor of 12. My conjecture is that the fit merges the cluster. One pole of weight $0.3$ at $-11$ gives $0.3/1.040346=0.2884$ in place of $0.3461$, a deficit of $0.058$, close to the median at $\sigma=10^{-6}$. The positions of the noisy poles were not examined.

The valence median stays within about 3% of the linear value up to $10^{-8}$ and is $9.81\times10^{-6}$ (0.27 meV) at $10^{-6}$, which is 0.73 of linear. In (1), moving a pole from $\xi$ to $\tilde\xi$ multiplies $A_j$ by $(z_j-\tilde\xi)(E-\xi)/[(z_j-\xi)(E-\tilde\xi)]$, which is near one when both positions are far from $E$ and $z_j$. The valence $\kappa$ is dominated by the four nodes below $0.6$, with $|A_j|$ of 10.2, 20.8, 14.7 and 5.9, so misplaced deep poles matter little as long as they stay deep. The fit does not guarantee that they do. If noise brings a pole close to $E$ or to one of these nodes, the factor need not be near one, and a spurious pole close enough to $E$ can spoil the fit.

**Q.** A real self-energy has many more poles than the fit. What does clean but insufficient data do?

**A.** Let $N=2n<2M$, $R=P_n/Q_n$, and $W=\prod_j(z-z_j)$ of degree $2n$. The function $Q_n\Sigma-P_n$ vanishes at the nodes and grows at most as $z^{n-1}$. Then $F=Q_n(Q_n\Sigma-P_n)/W$ has no poles at the nodes, falls as $z^{n+(n-1)-2n}=1/z$, and has simple poles at $\xi_k$ with residues $a_kQ_n(\xi_k)^2/W(\xi_k)$. It equals the sum of these pole terms, and $F=Q_n^2(\Sigma-R)/W$, so

$$\Sigma(z)-R(z)=\frac{W(z)}{Q_n(z)^2}\sum_k\frac{a_k\,Q_n(\xi_k)^2}{W(\xi_k)\,(z-\xi_k)} .$$

Since $L_j=W(z)/[W'(z_j)(z-z_j)]$, (2) carries the same prefactor $W/Q^2$: it vanishes at the nodes and grows near a fitted pole. The size of the error also depends on the sum and on the grid. This identity was tested with eight nodes $0.1\times2.5^{\,j-1}$, a four-pole fit of the six-pole model. The error in $\Sigma(E)$ is $7.1\times10^{-6}$ for valence and $0.0586$ for core, the latter again close to the merged-cluster deficit.

**Q.** How far can I carry these numbers to my own spectra?

**A.** Equations (1) and (2) need real data to be described by $M$ isolated poles with $N=2M$; for $N<2M$ the same algebra gives the first-order response about the fitted function, with $Q_n$ in place of $Q$, provided its numerator and denominator are coprime and of full degree. For $N=2M+1$, where both degrees are at most $M$, the uniqueness argument and (2) still hold. From $N=2M+2$ on, clean data leave a common factor of numerator and denominator undetermined, so the linear system is rank-deficient and the first-order argument fails. Equation (3) assumes independent errors of equal size, whereas quadrature and basis errors can be strongly correlated across nodes; for those, use $\sum_jA_j\delta_j$ with the actual error pattern, bounded by $\Lambda\max_j|\delta_j|$, but only while the errors are small enough for first order to hold. In the core model independent noise leaves that range near $\sigma_{\rm lin}$; for larger errors use (1). Continua and lifetime broadening are absent from the model, and the values of $\kappa$ belong to these poles and grids. A real molecule usually has far more poles than nodes, so its fit lies in the regime $N\ll2M$. There the amplification about the fitted function can be much smaller than the $10^9$ found here (about $5\times10^3$ for the eight-node fit of the core model), and truncation alone can make a core level jump with the grid. For water ($G_0W_0$ on Hartree–Fock, cc-pVDZ, several hundred poles), noise-free twelve-node fits on the grids with ratios 1.8 and 2 miss the O 1s level by about 5 and 3 eV, estimated as $Z\operatorname{Re}(R-\Sigma)$, and the highest occupied level by about 0.1 meV. The core errors depend strongly on the basis (about 7 and 0.2 eV in 6-31G), so only their scale is meaningful. Apart from these water figures, the eight-node $\kappa$ and the $\kappa$ values for shortened grids, the figures quoted are in the numerical output that follows or come from the arithmetic shown above.

## Numbers as computed

```
poles xi [Ha]: [-11.5, -11.0, -10.5, -1.0, 0.8, 2.0]
val: eps0 = -0.2 Ha, weights [Ha^2] = [0.02, 0.02, 0.02, 0.04, 0.04, 0.1]
val: E = -0.226581 Ha = -6.1656 eV, Sigma(E) = -0.026581 Ha, Z = 0.88848
val: kappa = 2.8173e+01, Lambda = 5.7536e+01, B = 1.8944e+00
core: eps0 = -10.3 Ha, weights [Ha^2] = [0.1, 0.1, 0.1, 0.02, 0.02, 0.02]
core: E = -9.959654 Ha = -271.0160 eV, Sigma(E) = 0.340346 Ha, Z = 0.67677
core: kappa = 1.7194e+09, Lambda = 5.4601e+09, B = 2.3530e+06
kappa core/val = 6.103e+07
omega [Ha]   |A_j| val   |A_j| core
   0.1000  1.016e+01  3.181e+08
   0.1800  2.078e+01  7.602e+08
   0.3240  1.474e+01  7.364e+08
   0.5832  5.858e+00  4.626e+08
   1.0498  2.141e+00  2.890e+08
   1.8896  9.899e-01  2.340e+08
   3.4012  5.784e-01  2.359e+08
   6.1222  3.971e-01  2.620e+08
  11.0200  3.637e-01  3.398e+08
  19.8359  4.811e-01  5.414e+08
  35.7047  6.282e-01  7.620e+08
  64.2684  4.168e-01  5.187e+08
val: sigma=1e-13 Ha, rms dE sampled 1.758e-12 Ha, formula 1.770e-12 Ha
val: sigma for dE=1e-04 Ha (2.72 meV): Thiele 5.65e-06, any method 5.94e-05 Ha
val: double-precision clean-data error 1.6e-16 Ha, 8-node truncation 7.139e-06 Ha
core: sigma=1e-13 Ha, rms dE sampled 8.343e-05 Ha, formula 8.228e-05 Ha
core: sigma for dE=1e-04 Ha (2.72 meV): Thiele 1.22e-13, any method 6.28e-11 Ha
core: double-precision clean-data error 8.7e-09 Ha, 8-node truncation 5.857e-02 Ha
core: max cluster pole amplification 2.528e+11, sigma_lin = 1.98e-12 Ha
sigma   median|Re dSigma| [Ha]: val, val linear, core, core linear
1e-12  1.37e-11  1.34e-11  8.07e-04  8.20e-04
1e-10  1.32e-09  1.34e-09  4.47e-03  8.20e-02
1e-08  1.30e-07  1.34e-07  2.88e-02  8.20e+00
1e-06  9.81e-06  1.34e-05  5.52e-02  8.20e+02
sigma=1e-06 Ha medians: val 0.267 meV, core 1.502 eV
cluster at -D-0.5, -D-1, -D-1.5 Ha, point E = -D, fixed grid
D =    2 Ha: kappa = 1.662e+08, B = 1.225e+03
D =    5 Ha: kappa = 2.908e+08, B = 8.180e+04
D =   10 Ha: kappa = 2.310e+09, B = 3.136e+06
D =   20 Ha: kappa = 3.603e+11, B = 1.523e+08
D = 10 Ha, poles -15,-20,-25 Ha: kappa = 5.478e+04, B = 1.000e+02
depth exponents (D = 1e4 to 2e4 Ha, m = 3): fixed grid 10.9998, scaled grid 5.9986
valence problem scaled by 37: E = -8.3835 Ha, kappa = 2.8173e+01
grid 0.1*2^j (top 204.8 Ha): kappa val 3.563e+02, core 3.133e+10
```
